QUESTION

Potassium-dosed black phosphorus just past gap closing: which strain merges the Dirac points?

I model one black-phosphorus layer with potassium donors on top by a flat honeycomb net with two sites per cell, A and B, at equal energies. Each site has one bond with hopping t₁, along y, and two bonds with hopping t. In this model the potassium dose acts through the effective value of t₁, and the gap closes when t₁ has come down to 2t. My dose has gone slightly too far.

Assumed model parameters, not measured data of the material:
• t₁ = 1.96 eV and t = 1 eV at zero strain
• bond length d = 0.2 nm for all three bonds, so the period along x is a = √3 d
• when a bond length changes from d to l, its hopping is multiplied by exp[−β(l/d − 1)], with β = 3

I can stretch (ε > 0) or compress (ε < 0) the layer along y, with its width along x held fixed. Which ε brings the layer back to the merging point, and what spectrum and Landau levels follow there, in a field of 10 T?

ANSWER

Compress it along the t₁ bonds: ε = −0.898 %. The opposite sign is an easy slip, so here is the wrong route first.

WRONG ATTEMPT (it chooses the strain direction that moves the points apart)

(W1) The Dirac points merge at t₁/t = 2. The ratio is now 1.96, so it has to grow.

(W2) The t₁ bond has to gain weight against the other two, so pull along it. Stretching by ε multiplies t₁/t by exp(+3βε/4).

(W3) Hence ε = (4/(3β)) ln(2t/t₁) = +0.898 %, a tension.

(W4) At this tension the gap parameter t₁ − 2t is zero and the spectrum is semi-Dirac.

THE SYMPTOM

Put the tension from W3 back into the hopping law. It gives t₁ = 1.908 eV and t = 0.9933 eV, so t₁/t = 1.921. The ratio was supposed to rise to 2, and it has fallen below its starting value.

THE FAULTY LINE

It is W2. Stretching along y lengthens the t₁ bond by the fraction ε. Each of the other bonds has length d√[3/4 + (1 + ε)²/4], which is d(1 + ε/4) to first order. Longer bonds have smaller hoppings, and the t₁ bond lengthens most:

t₁ → t₁ exp(−βε), t → t exp(−βε/4), t₁/t → (t₁/t) exp(−3βε/4).

The exponent in W2 has the wrong sign. W1 is sound.

MENDED DERIVATION

1. Dirac points. Take the vectors from A to B as (0, −d) for t₁ and (±a/2, d/2) for t. After a common phase is removed, the Hamiltonian has the off-diagonal element

f(k) = t₁ + 2t cos(kx a/2) exp(3i ky d/2),

with f in the upper right corner, f* in the lower left and zeros on the diagonal. The energies are ±|f|. Up to a reciprocal lattice vector, the zeros lie at ky = 0 with

cos(kx a/2) = −t₁/(2t).

For t₁ < 2t there are two of them, on either side of the point M at kx = 2π/a, ky = 0. Their separation across M is

Δk = (4/a) arccos[t₁/(2t)].

It shrinks as t₁/t grows and vanishes at t₁ = 2t.

2. Strain. The fixed width keeps a unchanged. Setting (t₁/t) exp(−3βε/4) = 2 gives

ε = (4/(3β)) ln[t₁/(2t)] = −0.898 %.

The logarithm is negative because t₁ < 2t, so the strain is a compression.

3. Hamiltonian near M. From here on, t₁, t and d denote values in the strained layer, with d the length of the t₁ bond. Write kx = 2π/a + qx and ky = qy. To leading order in qx and qy, and near merging,

f ≈ δ + t a² qx²/4 − 3i t d qy, with δ = t₁ − 2t.

Since the Hamiltonian is Re f σx − Im f σy, this is

H = (δ + ħ²qx²/2m) σx + ħc qy σy, with m = 2ħ²/(t a²) and c = 3td/ħ.

In the compressed model layer m = 1.26 electron masses and c = 9.09 × 10⁵ m/s.

4. Density of states at δ = 0. The energy obeys

E² = (ħ²qx²/2m)² + (ħc qy)².

It is quadratic along qx and linear along qy: the semi-Dirac spectrum. For E > 0 the contour encloses the area

S(E) = 4J E √(2mE)/(ħ²c), where J = ∫₀¹ √(1 − u⁴) du = 0.8740.

With two spin states, the density of states per unit area is

g(E) = (1/2π²) dS/dE = 3J √(2mE)/(π²ħ²c),

which grows as √E.

5. Landau levels at δ = 0. Along the contour the coefficient of σx never becomes negative, so the vector (ħ²qx²/2m, ħc qy) does not wind around the origin. The Berry phase is therefore zero, and semiclassical quantisation reads S(Eₙ) = 2π(n + ½)eB/ħ. Solving for the energy,

Eₙ = { [π(n + ½) e B ħ c]² / (8J²m) }^(1/3),

so Eₙ grows as [(n + ½)B]^(2/3). Numerical diagonalisation of H in the field agrees with this formula to within 1 percent for n = 1, 2 and 3. At 10 T the model layer has E₁ = 26.3 meV.

SIZE OF THE ERROR

Here are the three states of the model layer:

No strain: δ = −40.0 meV, Δk = 2.31 nm⁻¹
Tension from W3: δ = −78.7 meV, Δk = 3.26 nm⁻¹
Compression from step 2: δ = 0, Δk = 0

The wrong strain misses the right one by 1.80 percentage points. Instead of bringing the Dirac points together, it multiplies their separation by 1.41.

It also spoils the Landau-level prediction. On the line qx = 0 the Hamiltonian of step 3 has energies of magnitude at least |δ|. A contour with E < |δ| therefore cannot cross that line, and it splits into two pockets, one around each Dirac point. Under the tension |δ| is 2.99 times the E₁ found above, so at that energy there are two separate orbits. The single orbit behind the [(n + ½)B]^(2/3) law is missing there.